# Silicon z Valleys under Shear Strain in a Two-Band Model: test program

```python
# Result under test: two conduction bands of silicon near X, with shear e_xy,
#   H = [q^2/2m + (kx^2+ky^2)/2mt] 1 + (k0/m) q sigma_y + (D e_xy - kx ky/M) sigma_z
# q: wave number along z from X; k0: unstrained distance of the minima from X;
# m, mt: longitudinal and transverse mass; M: coupling mass; D: shear potential.
# With delta = D e_xy, delta_c = k0^2/m, eta = delta/delta_c and M > mt:
#   |eta|<1: minima at q = +-k0 sqrt(1-eta^2), lowered by delta_c eta^2/2
#   |eta|>1: one minimum at X, lowered by delta_c (|eta|-1/2)
# Atomic units inside; eV, angstrom, GPa and K in the printout.
import numpy as np
from scipy import constants as const
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
RYDBERG = 0.5  # in hartree

# ---------- rough typical parameters of silicon ----------
a_angstrom = 5.43
unit = 2 * np.pi / (a_angstrom / BOHR)      # 2 pi / a in 1/bohr
k0 = 0.15 * unit
m, mt = 0.92, 0.19
inv_M = 1 / mt - 1
D = 14.0 / HARTREE
delta_c = k0**2 / m
e_crit = delta_c / D


def lower_band(kx, ky, q, delta, coupling=inv_M):
    """Lower eigenvalue of the 2x2 matrix, by diagonalization."""
    kx, ky, q = np.broadcast_arrays(kx, ky, q)
    h = np.zeros(q.shape + (2, 2), dtype=complex)
    common = q**2 / (2 * m) + (kx**2 + ky**2) / (2 * mt)
    shear = delta - coupling * kx * ky
    h[..., 0, 0] = common + shear
    h[..., 1, 1] = common - shear
    h[..., 0, 1] = -1j * k0 * q / m
    h[..., 1, 0] = 1j * k0 * q / m
    return np.linalg.eigvalsh(h)[..., 0]


def numeric_minimum(delta):
    r = minimize_scalar(lambda q: float(lower_band(0., 0., q, delta)),
                        bounds=(0, 2 * k0), method="bounded",
                        options={"xatol": 1e-10})
    return r.x, r.fun


def position(eta):
    return k0 * np.sqrt(max(0.0, 1 - eta**2))


def lowering(eta):
    s = abs(eta)
    return delta_c * (s**2 / 2 if s < 1 else s - 0.5)


def inverse_masses(eta):
    """Inverse masses along z, [110] and [1-10]."""
    s = abs(eta)
    along_z = (1 - s**2 if s < 1 else 1 - 1 / s) / m
    tilt = np.clip(eta, -1, 1) * inv_M
    return np.array([along_z, 1 / mt + tilt, 1 / mt - tilt])


# ---------- positions, energies, barrier and masses ----------
energy_0 = numeric_minimum(0.0)[1]
step = 1e-3 * k0
r2 = np.sqrt(0.5)
directions = [(0, 0, 1), (r2, r2, 0), (r2, -r2, 0)]
for eta in (-0.6, 0.3, 0.8, 1.4):
    delta = eta * delta_c
    q_num, e_num = numeric_minimum(delta)
    assert abs(q_num - position(eta)) < 1e-4 * k0
    assert abs(energy_0 - e_num - lowering(eta)) < 1e-9 * delta_c
    if abs(eta) < 1:
        barrier = float(lower_band(0., 0., 0., delta)) - e_num
        assert abs(barrier - delta_c * (1 - abs(eta))**2 / 2) < 1e-9 * delta_c
    q_min = position(eta)
    curvature = []
    for d in directions:
        s = np.array([-step, 0.0, step])
        e3 = lower_band(s * d[0], s * d[1], q_min + s * d[2], delta)
        curvature.append((e3[0] - 2 * e3[1] + e3[2]) / step**2)
    assert np.allclose(curvature, inverse_masses(eta), rtol=1e-4)

# critical shear from the sign of the curvature at X
h = 1e-2 * k0
root = brentq(lambda d: float(lower_band(0., 0., h, d)
                              - lower_band(0., 0., 0., d)),
              0.1 * delta_c, 3 * delta_c, xtol=1e-14)
assert abs(root / delta_c - 1) < 1e-4      # finite h shifts it by 2.5e-5

# quartic band at the critical shear
q4 = 0.05 * k0
rise = float(lower_band(0., 0., q4, delta_c) - lower_band(0., 0., 0., delta_c))
assert abs(rise / (q4**4 / (8 * m * k0**2)) - 1) < 5e-3

# slope continuous, second derivative in delta jumps at the critical shear
d_step = 0.02 * delta_c
for eta, slope, second in ((0.9, -0.9, -1.0), (1.1, -1.0, 0.0)):
    e3 = [numeric_minimum(eta * delta_c + j * d_step)[1] for j in (-1, 0, 1)]
    assert abs((e3[2] - e3[0]) / (2 * d_step) - slope) < 1e-6
    assert abs((e3[0] - 2 * e3[1] + e3[2]) / d_step**2 * delta_c
               - second) < 1e-5

# minima on the axis when M > mt, and not when M < mt
side = np.linspace(-2 * k0, 2 * k0, 21)
gx, gy, gq = np.meshgrid(side, side, np.linspace(0, 1.5 * k0, 61),
                         indexing="ij")
for eta in (0.5, 0.95, 1.5):
    grid = lower_band(gx, gy, gq, eta * delta_c)
    best = np.unravel_index(np.argmin(grid), grid.shape)
    assert abs(gx[best]) < 1e-12 and abs(gy[best]) < 1e-12
    assert grid.min() >= energy_0 - lowering(eta) - 1e-12
bad = lower_band(gx, gy, gq, 0.95 * delta_c, coupling=1.3 / mt)
assert bad.min() < energy_0 - lowering(0.95) - 1e-4

# ---------- plane-wave empirical pseudopotential of silicon ----------
# Local form factors (rydberg) at |G|^2 = 3, 8, 11 in (2 pi/a)^2, joined by a
# smooth curve so that the sheared lattice can be treated; rough end value at 0.
form = PchipInterpolator([0, 3, 8, 11, 16, 20],
                         [-0.6, -0.21, 0.04, 0.08, 0.0, 0.0])
zeta = 0.5                                   # rough internal-strain parameter
rng = range(-6, 7)
waves = np.array([(i, j, l + 1) for i in rng for j in rng for l in rng
                  if i % 2 == j % 2 == l % 2
                  and i * i + j * j + (l + 1)**2 <= 20], dtype=float)
diff = waves[:, None, :] - waves[None, :, :]


def crystal_h(k, e):
    """Hamiltonian at X + k (k in 2 pi/a) for tensor shear e."""
    inverse = np.linalg.inv(np.array([[1, e, 0], [e, 1, 0], [0, 0, 1.0]]))
    g2 = np.sum((diff @ inverse)**2, axis=-1)
    phase = np.pi / 4 * diff.sum(axis=-1) - diff[..., 2] * zeta * e * np.pi / 2
    potential = RYDBERG * form(np.minimum(g2, 20.0)) * np.cos(phase)
    kinetic = 0.5 * unit**2 * np.sum(((waves + np.array(k)) @ inverse)**2,
                                     axis=1)
    return potential + np.diag(kinetic)


def pair(k, e):
    """Two lowest conduction levels (four valence bands lie below)."""
    return np.linalg.eigvalsh(crystal_h(k, e))[4:6]


levels, states = np.linalg.eigh(crystal_h((0, 0, 0), 0.0))
assert abs(levels[5] - levels[4]) < 1e-9
doublet = states[:, 4:6]
p_z = unit * doublet.T @ (waves[:, 2][:, None] * doublet)
de = 1e-4
s_xy = doublet.T @ (crystal_h((0, 0, 0), de)
                    - crystal_h((0, 0, 0), -de)) @ doublet / (2 * de)
v_full = np.linalg.eigvalsh(p_z)[1]
D_full = np.linalg.eigvalsh(s_xy)[1]
assert abs(np.trace(p_z)) < 1e-6 * v_full
assert abs(np.trace(s_xy)) < 1e-6 * D_full
anti = np.abs(p_z @ s_xy + s_xy @ p_z).max() / (v_full * D_full)
assert anti < 1e-6

x_level = levels[4:6].mean()
hq = 0.01
m_full = (hq * unit)**2 / (2 * (pair((0, 0, hq), 0.0).mean() - x_level))
hk = 0.02
diag_pair = pair((hk, hk, 0), 0.0)
inv_mt_full = (diag_pair.mean() - x_level) / (hk * unit)**2
inv_M_full = (diag_pair[1] - diag_pair[0]) / (2 * (hk * unit)**2)
assert inv_mt_full > inv_M_full > 0
assert abs(inv_M_full / (inv_mt_full - 1) - 1) < 0.25   # one remote doublet
# relative sign of the shear and kx ky terms
assert np.diff(pair((hk, hk, 0), 0.005)) < np.diff(pair((hk, -hk, 0), 0.005))


def full_minimum(e):
    r = minimize_scalar(lambda q: pair((0, 0, q), e)[0], bounds=(0, 0.4),
                        method="bounded", options={"xatol": 1e-6})
    return r.x, r.fun


q_full_0, e_full_0 = full_minimum(0.0)
e_crit_full = brentq(lambda e: pair((0, 0, hq), e)[0] - pair((0, 0, 0), e)[0],
                     0.002, 0.07, xtol=1e-7)
e_crit_local = m_full * v_full**2 / D_full
assert abs(e_crit_full / e_crit_local - 1) < 0.35       # remote bands neglected
q_full_half, e_full_half = full_minimum(e_crit_full / 2)
assert q_full_half < q_full_0 and e_full_half < e_full_0

# ---------- worked example and neglected effects ----------
e_example = 0.005
eta_x = D * e_example / delta_c
c11, c12, c44 = 165.0, 65.0, 80.0            # rough stiffness, GPa
stiffness = np.diag([c11 - c12] * 3 + [c44] * 3)
stiffness[:3, :3] += c12
stress = 4 * c44 * e_example                 # uniaxial stress along [110]
strain = np.linalg.solve(stiffness,
                         [stress / 2, stress / 2, 0, 0, 0, stress / 2])
assert abs(strain[5] / 2 - e_example) < 1e-12
Xi_u = 9.0                                   # rough, eV
normal_split = Xi_u * (strain[2] - strain[0])
assert abs(normal_split + Xi_u * stress / (2 * (c11 - c12))) < 1e-12
kT = const.k * 300 / const.e
eta_T = 1 - np.sqrt(2 * kT / (delta_c * HARTREE))
assert 0 < eta_T < 1
masses = 1 / inverse_masses(eta_x)

print("INPUT (rough typical silicon values)")
print(f"lattice constant a = {a_angstrom:.2f} angstrom")
print(f"k0 = {k0 / unit:.2f} (2 pi/a) = {k0 / BOHR:.4f} 1/angstrom")
print(f"m = {m:.2f}, mt = {mt:.2f}, M = {1 / inv_M:.4f} electron masses")
print(f"D = {D * HARTREE:.1f} eV")
print("MODEL")
print(f"delta_c = k0^2/m = {delta_c * HARTREE:.4f} eV")
print(f"unstrained band gap at q = k0: {2 * delta_c * HARTREE:.4f} eV")
print(f"critical tensor shear = {100 * e_crit:.3f} %")
print(f"lowering at critical shear = {lowering(1.0) * HARTREE:.4f} eV")
print("EXAMPLE")
print(f"e_xy = {100 * e_example:.2f} %, delta = {D * e_example * HARTREE:.4f}"
      f" eV, eta = {eta_x:.4f}")
print(f"valley lowering = {lowering(eta_x) * HARTREE:.5f} eV")
print(f"minimum at q = {position(eta_x) / BOHR:.4f} 1/angstrom"
      f" = {position(eta_x) / k0:.4f} k0")
print(f"masses along z, [110], [1-10] = {masses[0]:.4f}, {masses[1]:.4f},"
      f" {masses[2]:.4f} electron masses")
print("TABLE: e_xy (%), eta, q_min/k0, lowering (eV), mass along z (m_e)")
for e in (0.005, 0.010, 0.015, 0.025):
    t = D * e / delta_c
    print(f"{100 * e:.1f}  {t:.4f}  {position(t) / k0:.4f}"
          f"  {lowering(t) * HARTREE:.5f}  {1 / inverse_masses(t)[0]:.3f}")
print("NEGLECTED EFFECTS")
print(f"rough stiffness c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"[110] stress for the example = {stress:.2f} GPa")
print(f"[110] stress for critical shear, linear elasticity ="
      f" {4 * c44 * e_crit:.2f} GPa")
print(f"normal strains e_xx, e_zz = {100 * strain[0]:.3f},"
      f" {100 * strain[2]:.3f} %")
print(f"rough Xi_u = {Xi_u:.1f} eV; z minus x valley energy from normal strain"
      f" = {normal_split:.4f} eV")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"barrier at X, unstrained = {delta_c * HARTREE / 2:.4f} eV")
print(f"barrier at X, example = {delta_c * HARTREE * (1 - eta_x)**2 / 2:.4f} eV")
print(f"shear at which barrier = kT: {100 * eta_T * e_crit:.3f} %")
print("PSEUDOPOTENTIAL BANDS (local, no spin-orbit coupling)")
print(f"plane waves = {len(waves)}, internal-strain parameter = {zeta:.1f}")
print(f"relative anticommutator of p_z and shear at X = {anti:.1e}")
print(f"D = {D_full * HARTREE:.2f} eV, m at X = {m_full:.3f} electron masses")
print(f"m v at X = {m_full * v_full / unit:.4f} (2 pi/a)")
print(f"actual minimum at q = {q_full_0:.4f} (2 pi/a)")
print(f"finite step hk from X: 1/mt = {inv_mt_full:.3f}, 1/M = {inv_M_full:.3f} per electron mass")
print(f"critical shear, full bands = {100 * e_crit_full:.3f} %")
print(f"critical shear, m v^2/D = {100 * e_crit_local:.3f} %")
print(f"half critical shear: q_min/q_min(0) = {q_full_half / q_full_0:.4f},"
      f" two-band {np.sqrt(0.75):.4f}")
print(f"half critical shear: lowering = "
      f"{(e_full_0 - e_full_half) * HARTREE:.4f} eV,"
      f" two-band {m_full * v_full**2 / 8 * HARTREE:.4f} eV")
print("done: every assertion held")
```

Output:

```
INPUT (rough typical silicon values)
lattice constant a = 5.43 angstrom
k0 = 0.15 (2 pi/a) = 0.1736 1/angstrom
m = 0.92, mt = 0.19, M = 0.2346 electron masses
D = 14.0 eV
MODEL
delta_c = k0^2/m = 0.2495 eV
unstrained band gap at q = k0: 0.4990 eV
critical tensor shear = 1.782 %
lowering at critical shear = 0.1248 eV
EXAMPLE
e_xy = 0.50 %, delta = 0.0700 eV, eta = 0.2805
valley lowering = 0.00982 eV
minimum at q = 0.1666 1/angstrom = 0.9598 k0
masses along z, [110], [1-10] = 0.9986, 0.1548, 0.2459 electron masses
TABLE: e_xy (%), eta, q_min/k0, lowering (eV), mass along z (m_e)
0.5  0.2805  0.9598  0.00982  0.999
1.0  0.5611  0.8278  0.03928  1.343
1.5  0.8416  0.5401  0.08837  3.154
2.5  1.4027  0.0000  0.22524  3.205
NEGLECTED EFFECTS
rough stiffness c11, c12, c44 = 165, 65, 80 GPa
[110] stress for the example = 1.60 GPa
[110] stress for critical shear, linear elasticity = 5.70 GPa
normal strains e_xx, e_zz = 0.447, -0.353 %
rough Xi_u = 9.0 eV; z minus x valley energy from normal strain = -0.0720 eV
kT at 300 K = 0.02585 eV
barrier at X, unstrained = 0.1248 eV
barrier at X, example = 0.0646 eV
shear at which barrier = kT: 0.971 %
PSEUDOPOTENTIAL BANDS (local, no spin-orbit coupling)
plane waves = 92, internal-strain parameter = 0.5
relative anticommutator of p_z and shear at X = 6.5e-15
D = 14.98 eV, m at X = 0.809 electron masses
m v at X = 0.1405 (2 pi/a)
actual minimum at q = 0.1458 (2 pi/a)
finite step hk from X: 1/mt = 5.014, 1/M = 4.155 per electron mass
critical shear, full bands = 1.582 %
critical shear, m v^2/D = 1.663 %
half critical shear: q_min/q_min(0) = 0.8735, two-band 0.8660
half critical shear: lowering = 0.0244 eV, two-band 0.0311 eV
done: every assertion held
```
